# Fermi's golden rule for a harmonic perturbation and its time window

Q: You say that light of one frequency moves an atom out of its initial state at a constant rate. But the Schrödinger equation gives amplitudes that oscillate. Where would a rate come from? Start with a single final level.

A: Take Hartree atomic units, so \(\hbar=1\). The unperturbed states have energies \(E_n\), the system starts in \(i\), and from \(t=0\) there acts

\[
V(t)=F e^{-i\omega t}+F^\dagger e^{i\omega t}.
\]

Write the state as \(\sum_n c_n(t)e^{-iE_nt}|n\rangle\). Projecting the Schrödinger equation on \(f\) gives \(i\dot c_f=\sum_n V_{fn}e^{i(E_f-E_n)t}c_n\). To first order in \(V\), set \(c_i=1\) and all other \(c_n=0\) on the right. With the detuning \(\Delta=E_f-E_i-\omega\),

\[
c_f=-i\int_0^t\!dt'\left[F_{fi}e^{i\Delta t'}+(F^\dagger)_{fi}e^{i(\Delta+2\omega)t'}\right]
\]
\[
=F_{fi}\frac{1-e^{i\Delta t}}{\Delta}+(F^\dagger)_{fi}\frac{1-e^{i(\Delta+2\omega)t}}{\Delta+2\omega}.
\]

Near \(\Delta=0\) the first denominator is small and the second is about \(2\omega\). Keep the first term for now. Since \(|1-e^{i\Delta t}|^2=2-2\cos\Delta t=4\sin^2(\Delta t/2)\),

\[
P_f(t)=|F_{fi}|^2\,\frac{\sin^2(\Delta t/2)}{(\Delta/2)^2}.
\]

Q: How does \(F\) relate to the field of the light? A factor of two could hide there.

A: If the wavelength is long compared with the atom, an electron (charge \(-1\)) in a field \(E_0\cos\omega t\) along \(z\) has \(V=E_0z\cos\omega t\). The cosine is half the sum of two exponentials, so \(F_{fi}=E_0z_{fi}/2\). Using \(E_0z_{fi}\) instead would make every first-order probability, and the rate derived below, four times too large.

Q: Your formula is no rate. At resonance it gives \(|F_{fi}|^2t^2\), and off resonance it oscillates.

A: Correct: a single final level has no constant rate. Suppose instead that many levels lie near \(E_i+\omega\), and ask for the total probability of having left \(i\). As a function of \(\Delta\), the curve has height \(|F_{fi}|^2t^2\) at the centre and first zeros at \(\Delta=\pm2\pi/t\). The height grows as \(t^2\) and the width shrinks as \(1/t\), so the area should grow as \(t\). With \(u=\Delta t/2\), we have \(d\Delta=2\,du/t\) and \((\Delta/2)^2=u^2/t^2\), hence

\[
\int_{-\infty}^{\infty}\frac{\sin^2(\Delta t/2)}{(\Delta/2)^2}\,d\Delta=2t\int_{-\infty}^{\infty}\frac{\sin^2u}{u^2}\,du .
\]

Integrate by parts. The boundary term \(-\sin^2u/u\) vanishes at both ends, leaving \(\int\sin(2u)/u\,du=\int\sin v/v\,dv\). For this last integral use \(1/v=\int_0^\infty e^{-sv}ds\) for \(v>0\):

\[
\int_0^\infty\frac{\sin v}{v}dv=\int_0^\infty\!ds\int_0^\infty\!dv\,e^{-sv}\sin v=\int_0^\infty\frac{ds}{1+s^2}=\frac{\pi}{2}.
\]

The whole line gives \(\pi\), and the area is \(2\pi t\).

Let \(\rho\) be the number of final levels per unit energy. If \(|F_{fi}|^2\rho\) hardly varies over a range of \(\Delta\) much wider than the central peak, is not much larger beyond that range, and the peak covers many levels, the sum over \(f\) becomes \(\rho\int d\Delta\):

\[
P(t)=\sum_fP_f=\Gamma t,\qquad \Gamma=2\pi|F_{fi}|^2\rho(E_i+\omega).
\]

This is Fermi's golden rule for absorption. If there are levels near \(E_i-\omega\), the second exponential is the resonant one there. The same steps give emission with \(|(F^\dagger)_{fi}|^2\) and \(\rho(E_i-\omega)\).

Q: You integrated over all detunings. A real set of levels does not extend to infinity.

A: That sets the earliest time. Take a model: a flat band, \(|\Delta|\le W\), centred on resonance, with equal real couplings \(F\) and no coupling among the final levels. The two missing tails are equal, so

\[
P=F^2\rho\left[2\pi t-2\int_W^\infty\frac{2-2\cos\Delta t}{\Delta^2}\,d\Delta\right].
\]

The constant part of the integral is \(2/W\). The cosine part, integrated by parts, is of order \(1/(W^2t)\), smaller by \(1/(Wt)\). For \(Wt\gg1\),

\[
P\simeq F^2\rho\left(2\pi t-\frac4W\right)=\Gamma\left(t-\frac{2}{\pi W}\right).
\]

The mean rate \(P/t\) is therefore low by the fraction \(2/(\pi Wt)\). In the opposite limit, \(Wt\ll1\), but with \(\omega t\gg1\) so that the resonant term alone still suffices, the sine may be replaced by its argument for every level. Then \(P=NF^2t^2\), with \(N=2W\rho\) levels: all of them still respond as if resonant, and the growth is quadratic. The linear law sets in only when the central peak has become much narrower than the band.

Q: And the term you dropped, with \(\Delta+2\omega\)? Summed over many levels, it might add up.

A: Let the band lie above \(i\), so that \(W<\omega\), and approximate \(\Delta+2\omega\) by \(2\omega\) in the denominator. The largest correction is the cross term between the two parts of \(c_f\):

\[
\delta P=\frac{2F^2\rho}{2\omega}\,\mathrm{Re}\int_{-W}^{W}\!\frac{(1-e^{i\Delta t})(1-e^{-i(\Delta+2\omega)t})}{\Delta}\,d\Delta .
\]

The numerator multiplies out to \((1-e^{i\Delta t})+e^{-2i\omega t}(1-e^{-i\Delta t})\). In the integrals over \(\Delta\), the parts \((1-\cos\Delta t)/\Delta\) are odd and vanish. The sine parts give \(-i\pi\) and \(+i\pi\) once \(Wt\gg1\). So

\[
\delta P=\frac{F^2\rho}{\omega}\,\mathrm{Re}\left[-i\pi+i\pi e^{-2i\omega t}\right]=\frac{\pi F^2\rho}{\omega}\sin2\omega t=\frac{\Gamma}{2\omega}\sin2\omega t .
\]

The neglected pieces are smaller by about \(W/\omega\). The correction does not accumulate: it is a ripple whose share of \(\Gamma t\) has an amplitude of about \(1/(2\omega t)\).

Q: Now the replacement of a sum by an integral. In a box the levels are discrete. As \(t\) grows, your peak gets narrower than their spacing. When does the rate fail?

A: For an equally spaced ladder this can be answered without approximating the sum. Let \(\Delta_n=\delta(n+x)\), with spacing \(\delta=1/\rho\), and let \(n\) run over all integers. The number \(x\) says where the resonance sits relative to the levels: \(x=0\) on a level, \(x=1/2\) midway. Differentiate the first-order sum:

\[
\frac{dP}{dt}=F^2\sum_n\frac{2\sin\Delta_nt}{\Delta_n}=F^2\int_{-t}^{t}d\tau\sum_ne^{i\Delta_n\tau}.
\]

Define \(T=2\pi/\delta=2\pi\rho\). A comb of delta functions with period \(T\) has Fourier coefficients that are all \(1/T\), so \(\sum_ne^{in\delta\tau}=T\sum_k\delta_{\rm D}(\tau-kT)\), where \(\delta_{\rm D}\) is the delta function. The extra factor \(e^{i\delta x\tau}\) equals \(e^{2\pi ikx}\) at the spike \(\tau=kT\). Therefore

\[
\sum_ne^{i\Delta_n\tau}=T\sum_ke^{2\pi ikx}\delta_{\rm D}(\tau-kT).
\]

For \(0<t<T\) only the spike \(k=0\) lies inside the integration range, and \(dP/dt=F^2T=2\pi F^2\rho=\Gamma\), whatever \(x\) is. For \(T<t<2T\) the spikes \(k=\pm1\) have entered, and

\[
\frac{dP}{dt}=\Gamma\left[1+2\cos(2\pi x)\right].
\]

On a level the slope jumps to \(3\Gamma\); midway it becomes \(-\Gamma\), and probability flows back. Only for \(x=1/4\) or \(3/4\) does the cosine vanish; there the first-order slope first changes at \(2T\), when the spikes \(k=\pm2\) enter. The rate is thus guaranteed for every \(x\) only while \(t<2\pi\rho\), and this is the upper limit set by the level density. Irregular levels or couplings blur the comb, and deviations can then grow gradually before \(T\); how early they matter depends on the kind of irregularity. If the levels are placed independently at random with mean density \(\rho\), the variance of the first-order \(P\) is \(\rho F^4\int[\sin^2(\Delta t/2)/(\Delta/2)^2]^2d\Delta=4\pi\rho F^4t^3/3\), using \(\int\sin^4u/u^4\,du=2\pi/3\). The relative scatter of \(P/t\) about \(\Gamma\) is then \(\sqrt{2t/(3T)}\): 26% at \(0.1T\), and 5% already near \(0.004T\). At \(T\) itself it is 82%, so in such a case accuracy needs \(t\ll2\pi\rho\).

Q: All this keeps \(c_i=1\). With a constant rate, \(P\) would eventually exceed one.

A: So the initial amplitude \(a\) must be allowed to decrease. Keep the resonant exponential and the same ladder:

\[
\dot c_n=-iFe^{i\Delta_nt}a,\qquad \dot a=-iF\sum_ne^{-i\Delta_nt}c_n .
\]

Integrate the first equation from \(c_n(0)=0\) and insert it in the second:

\[
\dot a(t)=-F^2\int_0^tdt'\sum_ne^{-i\Delta_n(t-t')}a(t').
\]

The sum is again a comb, now in \(t-t'\). Before \(T\) only the spike at \(t'=t\) matters. It sits at the end of the range. For a wide, symmetric band it is the limit of a narrow peak whose real part is even in \(t-t'\) and whose imaginary part is negligible, so half its area counts. With \(F^2T=\Gamma\),

\[
\dot a=-\frac{\Gamma}{2}a,\qquad P=1-|a|^2=1-e^{-\Gamma t}=\Gamma t-\frac{(\Gamma t)^2}{2}+\dots
\]

The mean rate is low by the fraction \(\Gamma t/2\) to leading order. What fails is linear growth of \(P\). In this model the rate per surviving system, \(-d\ln(1-P)/dt\), remains \(\Gamma\) until \(T\).

Q: Then put the limits together. When may I use a constant rate \(P/t=\Gamma\)?

A: Allow each cause a relative error \(\varepsilon\) in \(P/t\). The band edges require \(2/(\pi Wt)<\varepsilon\), depletion requires \(\Gamma t/2<\varepsilon\), and discreteness, for the equally spaced, equally coupled ladder, causes no error before \(t=2\pi\rho\). After that the first-order \(P/t\) can leave the tolerance as early as \(t=2\pi\rho/(1-\varepsilon/2)\), so take \(2\pi\rho\) as a simple, safe limit (levels placed independently at random need \(t\ll2\pi\rho\)):

\[
\frac{2}{\pi W\varepsilon}<t<\min\left(2\pi\rho,\ \frac{2\varepsilon}{\Gamma}\right).
\]

Level density and depletion close the window; the band width opens it. The ripple must also be small, \(2\omega t\gg1\). By these estimates the window exists if \(\Gamma<\pi W\varepsilon^2\) and \(2W\rho>2/(\pi^2\varepsilon)\): weak coupling compared with the band width, and enough levels in the band. With only a handful of levels the band-edge estimate is rough, and the error can somewhat exceed \(\varepsilon\) inside the window.

Before \(T\), the two leading errors have the same sign:

\[
\frac{P}{\Gamma t}\simeq1-\frac{2}{\pi Wt}-\frac{\Gamma t}{2}.
\]

Setting the derivative of the total error to zero gives \(2/(\pi Wt^2)=\Gamma/2\), so the best time according to this estimate is \(t_*=\sqrt{4/(\pi W\Gamma)}\). There each error is \(\sqrt{\Gamma/(\pi W)}\), and their sum is twice that.

Q: Show me numbers. I want to see which limit acts first.

A: Choose round model parameters: \(\omega=0.5\) hartree, 401 levels spaced by \(0.0005\) hartree, \(z_{fi}=0.2\) bohr and \(E_0=0.001\) a.u. Then \(\rho=2000\) per hartree, \(W=401\times0.0005/2=0.10025\) hartree, and \(F=0.001\times0.2/2=10^{-4}\) hartree. The rate is

\[
\Gamma=2\pi(10^{-4})^2(2000)=1.257\times10^{-4}\ \text{a.u.},
\]

or \(5.2\times10^{12}\ \mathrm{s^{-1}}\). For \(\varepsilon=0.05\), in atomic units of time:

- band width: \(2/(\pi\times0.10025\times0.05)=127\);
- depletion: \(2\times0.05/(1.257\times10^{-4})=796\);
- level density: \(2\pi\times2000=12566\).

Depletion closes the window, which runs from 3.1 to 19 fs. The estimated best time is 318 a.u., or 7.7 fs. The central peak is then \(4\pi/318=0.040\) hartree wide between its first zeros. That is well inside the band, whose full width is 0.2005 hartree, and it spans 79 level spacings. It holds 90% of the area.

Q: Those are your formulas evaluated. Does the Schrödinger equation agree?

A: It was solved for this model in two ways: by stepping through the full cosine drive, and by diagonalization with the resonant exponential alone. The values of \(P/(\Gamma t)\) are:

- at 127 a.u.: 0.950 with the cosine, 0.943 with the resonant term, 0.942 from the estimate;
- at 318 a.u.: 0.960, 0.961 and 0.960;
- at 796 a.u.: 0.944, 0.945 and 0.942.

At the ends of the window the estimated total error is 5.8%, not 5%, because \(\varepsilon\) was allotted to each cause separately and the other cause adds 0.8%. At 127 a.u. the cosine result differs from the resonant one by 0.007, consistent with the ripple amplitude \(1/(2\omega t)=0.008\). Between 200 and 400 a.u. the largest difference in \(P\) itself is \(1.26\times10^{-4}\), and the predicted amplitude \(\Gamma/(2\omega)\) is also \(1.26\times10^{-4}\). Agreement is expected only to a few per cent, because the formula omits depletion (a fraction of order \(\Gamma t\), 2.5% to 5% here) and the band edges (a fraction up to \(2/(\pi Wt)\), about 3% at 200 a.u.). The closer match is a coincidence of these parameters.

Q: Does an individual level still follow the sinc-squared law while the total grows linearly?

A: Nearly, if deviations are measured against the height of the peak. At the best time the resonant level should hold \(F^2t^2=1.011\times10^{-3}\); the cosine drive gives \(0.988\times10^{-3}\), lower by 2.2%. Depletion accounts for most of this: the driving amplitude falls as \(e^{-\Gamma t'/2}\), so \(|c_f|\simeq Ft(1-\Gamma t/4)\), and the population is lower by about \(\Gamma t/2=2.0\%\).

At the much later time \(t=1/\Gamma=7958\) a.u., the linear law would give \(P=1\). Diagonalization gives 0.632, in agreement with \(1-e^{-1}\).

Q: In that example the level density never had a chance to matter. Can you make it the first limit?

A: Reduce the field by five, to \(0.0002\) a.u. The rate scales as \(E_0^2\), so it falls by 25 to \(5.03\times10^{-6}\) a.u. The depletion limit moves to \(0.1/(5.03\times10^{-6})\simeq19900\) a.u., beyond \(T=12566\) a.u., which has not moved. Just before \(T\), at \(0.99T\), the mean rate is still \(0.969\,\Gamma\).

The slopes of \(P\), divided by \(\Gamma\), show the change:

- from \(0.2T\) to \(0.4T\): 0.98;
- from \(1.2T\) to \(1.4T\), resonance on a level: 2.75;
- from \(1.2T\) to \(1.4T\), resonance midway: \(-0.98\).

Q: First order promised 3, and you got 2.75. Is that numerical error?

A: No, it is depletion. After \(T\), the spike at \(t'=t-T\) lies inside the integration range and counts in full:

\[
\dot a(t)=-\frac{\Gamma}{2}a(t)-\Gamma e^{-2\pi ix}a(t-T),\qquad T<t<2T.
\]

Here \(a(t-T)=e^{-\Gamma(t-T)/2}\) is known from the earlier interval. The solution continuous at \(T\) is

\[
a(t)=e^{-\Gamma t/2}-\Gamma(t-T)e^{-2\pi ix}e^{-\Gamma(t-T)/2},
\]

as differentiation confirms. With \(\Gamma T=0.0632\) and \(x=0\), this gives \(a=0.9503\) at \(1.2T\) and \(0.9318\) at \(1.4T\). The mean slope is

\[
\frac{0.9503^2-0.9318^2}{0.2\times0.0632}\simeq2.75
\]

in units of \(\Gamma\). For \(x=1/2\) the second term changes sign, and the same calculation gives \(-0.98\).

Q: How do I know the break comes from the spacing, and not from elapsed time or the edges of the band?

A: Halve the spacing at practically the same band width, and divide \(F\) by \(\sqrt2\). Then \(F^2\rho\), and with it \(\Gamma\), is unchanged, but the new recurrence time is \(2T\). Over the same interval, \(1.2T\) to \(1.4T\), the slope is now \(0.92\,\Gamma\) instead of \(2.75\,\Gamma\). Ordinary decay predicts \(e^{-1.3\times0.0632}=0.92\) at the middle of the interval. The break has moved with the level density.

This is also how a true continuum arises from levels in a growing box: \(\rho\) increases, \(|F|^2\) decreases, and their product stays finite. The limit \(2\pi\rho\) then recedes to infinity, while the limits from band width and depletion remain. The remaining digits are in the numerical output.

## Computed values

```
drive frequency omega = 0.500 hartree
level spacing = 0.0005 hartree
number of final levels = 401
band half-width W = 0.10025 hartree
level density rho = 2000 per hartree
dipole matrix element = 0.20 bohr (times e)
field amplitude = 0.0010 a.u.
coupling F = 1.000e-04 hartree
golden-rule rate = 1.2566e-04 a.u.
golden-rule rate = 5.195e+12 s^-1
lifetime 1/rate = 7958 a.u.
level-density time 2 pi rho = 12566 a.u.
level-density time = 304.0 fs
tolerated error eps = 0.05
lower limit = 127.0 a.u. = 3.07 fs
depletion limit = 795.8 a.u. = 19.25 fs
best time = 317.9 a.u. = 7.69 fs
least total error, estimate = 0.0400
area fraction in central lobe = 0.9028
central lobe full width at best time = 0.03953 hartree
level spacings across that lobe = 79.1
resonant level at best time, cosine drive = 9.8798e-04
resonant level at best time, sinc-squared = 1.0106e-03
P/(rate*t): cosine drive, rotating frame, estimate
  lower limit, t = 127.0 a.u.: 0.9502, 0.9432, 0.9420
  best time, t = 317.9 a.u.: 0.9597, 0.9612, 0.9600
  depletion limit, t = 795.8 a.u.: 0.9439, 0.9449, 0.9420
counter-rotating ripple in P, formula = 1.257e-04
counter-rotating ripple in P, computed = 1.262e-04
P at t = 1/rate, rotating frame = 0.6320
P at t = 1/rate, exponential law = 0.6321
weak field amplitude = 0.0002 a.u.
weak coupling = 2.000e-05 hartree
weak-field rate = 5.0265e-06 a.u.
weak-field depletion limit = 19894 a.u.
weak field, P/(rate*t) at 0.99 of 2 pi rho = 0.9689
slopes dP/dt divided by the weak-field rate:
  from 0.2 to 0.4 of 2 pi rho = 0.981
  from 1.2 to 1.4, resonance on a level = 2.750
  from 1.2 to 1.4, resonance midway = -0.981
  from 1.2 to 1.4, spacing halved, same rate = 0.921
first-order ladder slope, on a level = 3.0000
first-order ladder slope, midway = -1.0000
```
